# Why coherence conductivity needs atomic positions in the dynamical-matrix phases: a numerical check

```python
"""Phase convention and the coherence part of lattice heat conduction.

Result under test: with W = sqrt(D) and v = dW/dq, the Wigner conductivity
  kappa = 1/(V Nq) sum hbar (w+w')/2 (N'+N'')/2 |v_ss'|^2 G/((w-w')^2+G^2)
does not depend on the unit cell if D has phases exp(-i q.(x_i-x_j)) with the
actual atomic positions x. With phases exp(-i q.R), R the cell vectors only,
  v_cell = v + i (w' - w) <s|T|s'>,   T = diag(positions inside the cell),
and the off-diagonal (coherence) part depends on the choice of cell.
Here w: angular frequency, N': temperature derivative of the Bose occupation,
G: mean full linewidth of the two modes, V: cell volume, Nq: number of q.
Internal units: nm, ps, atomic mass unit. Model: rock-salt crystal with
central springs between first and second neighbours.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_sylvester

a = 0.65                         # cubic lattice constant, nm
masses = np.array([207.0, 128.0])  # u
spring1, spring2 = 15.0, 4.0     # N/m
temperature = 300.0              # K
grain, grain_speed = 20.0, 2.0   # nm, nm/ps
rate_boundary = grain_speed / grain
rate_ref, freq_ref = 1.5, 2.0    # 1/ps at a frequency of 2 THz
to_internal = 1e-24 / const.atomic_mass   # N/m -> u/ps^2
hbar_ps = const.hbar * 1e12      # J per (rad/ps)
to_si = 1e21                     # J/(K ps nm) -> W/(m K)


def build(lattice, sites, species, k1=spring1):
    """List every spring as (atom i, atom j, vector from j to i, stiffness)."""
    steps = []
    for n in itertools.product((-1, 0, 1), repeat=3):
        order = np.abs(n).sum()
        if order in (1, 2):
            k = k1 if order == 1 else spring2
            steps.append((np.array(n) * a / 2, k * to_internal))
    inverse = np.linalg.inv(lattice)
    links = []
    for j in range(len(sites)):
        for step, k in steps:
            frac = (sites[j] + step - sites) @ inverse
            miss = np.abs(frac - np.rint(frac)).sum(axis=1)
            i = int(np.argmin(miss))
            assert miss[i] < 1e-9
            links.append((i, j, step, k))
    return dict(sites=sites, mass=masses[species], links=links,
                volume=abs(np.linalg.det(lattice)))


def dynamical(crystal, q, anchors):
    """D(q) and dD/dq; anchors are the points used in the phases.
    anchors = sites: actual positions; anchors = 0: cell vectors only."""
    sites, mass = crystal["sites"], crystal["mass"]
    size = 3 * len(sites)
    D = np.zeros((len(q), size, size), complex)
    dD = np.zeros((3, len(q), size, size), complex)
    for i, j, step, k in crystal["links"]:
        I, J = slice(3*i, 3*i + 3), slice(3*j, 3*j + 3)
        unit = step / np.linalg.norm(step)
        block = k * np.outer(unit, unit)
        D[:, J, J] += block / mass[j]
        arm = step - (sites[i] - anchors[i]) + (sites[j] - anchors[j])
        phase = np.exp(-1j * (q @ arm))[:, None, None]
        hop = -block / np.sqrt(mass[i] * mass[j]) * phase
        D[:, I, J] += hop
        dD[:, :, I, J] += -1j * arm[:, None, None, None] * hop
    return D, dD


def modes(crystal, q, anchors):
    D, dD = dynamical(crystal, q, anchors)
    squares, E = np.linalg.eigh(D)
    assert squares.min() > -1e-8
    w = np.sqrt(np.maximum(squares, 0))
    live = w > 1e-3              # rigid translations carry no heat
    w = np.where(live, w, 1.0)
    v = np.conj(np.swapaxes(E, -1, -2)) @ dD @ E
    v = v / (w[:, :, None] + w[:, None, :])
    return w, E, v, live


def linewidth(w, scale=1.0):
    return scale * (rate_boundary + rate_ref * (w / (2*np.pi*freq_ref))**2)


def bose_slope(w):
    x = hbar_ps * w / (const.k * temperature)
    return x / temperature / (4 * np.sinh(x / 2)**2)


def conductivity(crystal, q, anchors, scale=1.0):
    """Diagonal tensor components (populations, coherences) in W/(m K)."""
    w, _, v, live = modes(crystal, q, anchors)
    gap = w[:, :, None] - w[:, None, :]
    g, slope = linewidth(w, scale), bose_slope(w)
    mean_g = (g[:, :, None] + g[:, None, :]) / 2
    weight = hbar_ps * (w[:, :, None] + w[:, None, :]) / 2
    weight = weight * (slope[:, :, None] + slope[:, None, :]) / 2
    weight = weight * mean_g / (gap**2 + mean_g**2)
    weight = weight * (live[:, :, None] & live[:, None, :])
    same = np.abs(gap) < 1e-6
    factor = to_si / (crystal["volume"] * len(q))
    power = np.abs(v)**2
    populations = (power * (weight * same)).sum(axis=(1, 2, 3)) * factor
    coherences = (power * (weight * ~same)).sum(axis=(1, 2, 3)) * factor
    return populations, coherences


def cubic_mesh(n, shift=0.5):
    points = (np.arange(n) + shift) / n
    grid = np.array(list(itertools.product(points, repeat=3)))
    return grid * 2 * np.pi / a


def unfold(q):
    """Wavevectors of the two-atom cell that fold onto q of the cubic cell."""
    extra = np.vstack([np.zeros(3), np.eye(3)]) * 2 * np.pi / a
    return (q[None, :, :] + extra[:, None, :]).reshape(-1, 3)


# Three descriptions of one and the same crystal
fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) * a / 2
pair = np.array([0, 1])
sites_a = np.array([[0, 0, 0], [a/2, 0, 0]])
sites_b = sites_a + np.array([[0, 0, 0], [a/2, a/2, 0]])
corners = np.array(list(itertools.product((0, 1), repeat=3)))
cell_a = build(fcc, sites_a, pair)
cell_b = build(fcc, sites_b, pair)
cell_c = build(np.eye(3) * a, corners * a / 2, corners.sum(axis=1) % 2)

mesh_c = cubic_mesh(10)
mesh = unfold(mesh_c)
results = {}
for name, crystal, q in (("A", cell_a, mesh), ("B", cell_b, mesh),
                         ("C", cell_c, mesh_c)):
    x = crystal["sites"]
    results[name] = (conductivity(crystal, q, x),
                     conductivity(crystal, q, 0 * x))
pop, coh = results["A"][0]
for name in "ABC":
    position, cell_only = results[name]
    assert np.allclose(position[0], pop, rtol=1e-7)
    assert np.allclose(position[1], coh, rtol=1e-7)
    assert np.allclose(cell_only[0], pop, rtol=1e-7)
assert np.allclose(coh, coh[0], rtol=1e-7)      # cubic symmetry is kept
excess_a = results["A"][1][1] - coh
excess_b = results["B"][1][1] - coh
excess_c = results["C"][1][1] - coh
assert excess_a[0] > 0.01 * coh[0]
# error is quadratic in the assigned separation of the two atoms
assert np.allclose(excess_a, excess_a[0] * np.array([1, 0, 0]), atol=1e-8)
assert np.allclose(excess_b, excess_a[0] * np.array([4, 1, 0]), atol=1e-8)
assert abs(excess_c[0] - excess_a[0]) > 0.01 * excess_a[0]

# Velocity relation against finite differences of the matrix square root
q0 = np.array([2.1, 0.9, 3.3])
h = 1e-4


def root_cell_only(q):
    D, _ = dynamical(cell_a, q[None], 0 * sites_a)
    squares, E = np.linalg.eigh(D[0])
    return (E * np.sqrt(squares)) @ E.conj().T, np.sqrt(squares)


plus = root_cell_only(q0 + np.array([h, 0, 0]))
minus = root_cell_only(q0 - np.array([h, 0, 0]))
w0, E0, v0, _ = modes(cell_a, q0[None], sites_a)
w0, E0, v0 = w0[0], E0[0], v0[0, 0]
turned = np.exp(1j * np.repeat(sites_a @ q0, 3))[:, None] * E0
numeric = turned.conj().T @ ((plus[0] - minus[0]) / (2*h)) @ turned
inner = np.diag(np.repeat(sites_a[:, 0], 3))
added = 1j * (w0[None, :] - w0[:, None]) * (E0.conj().T @ inner @ E0)
assert np.allclose(numeric, v0 + added, atol=1e-5)
assert np.abs(added).max() > 0.1
assert np.allclose((plus[1] - minus[1]) / (2*h), np.diag(v0).real, atol=1e-5)

# Finite periodic sample of 64 atoms: pair separations only, no Bloch phases
blocks = np.array(list(itertools.product((0, 1), repeat=3))) * a
sample_sites = (blocks[:, None, :] + corners[None] * a / 2).reshape(-1, 3)
sample = build(np.eye(3) * 2 * a, sample_sites,
               np.tile(corners.sum(axis=1) % 2, 8))
direct = sum(conductivity(sample, np.zeros((1, 3)), sample_sites))
few_q = unfold(cubic_mesh(2, 0.0))
bloch = sum(conductivity(cell_a, few_q, sites_a))
bloch_cell = sum(conductivity(cell_a, few_q, 0 * sites_a))
assert np.allclose(direct, bloch, rtol=1e-7)
assert abs(bloch_cell[0] - direct[0]) > 1e-3 * direct[0]


def kinetic(q, inside):
    """Solve the steady kinetic equation; inside = 0: temperature sampled at
    the atoms; inside = T: relaxation to a temperature constant in each cell,
    and energy located at the cell origins. Heat flow along x."""
    D, dD = dynamical(cell_a, q[None], sites_a)
    squares, E = np.linalg.eigh(D[0])
    w = np.sqrt(squares)

    def matrix(values):
        return (E * values) @ E.conj().T

    W, G, N = matrix(w), matrix(linewidth(w)), matrix(bose_slope(w))
    V = solve_sylvester(W, W, dD[0, 0])
    stairs = (inside @ N + N @ inside) / 2
    source = -(V @ N + N @ V) / 2 - (G @ stairs + stairs @ G) / 2
    change = solve_sylvester(1j*W + G/2, -1j*W + G/2, source)
    V_used = V + 1j * (inside @ W - W @ inside)
    flux = hbar_ps * (V_used @ W + W @ V_used) / 2
    return -np.trace(flux @ change).real * to_si / cell_a["volume"]


both = np.array([q0, -q0])
for inside, anchors in ((0 * inner, sites_a), (inner, 0 * sites_a)):
    solved = np.mean([kinetic(q, inside) for q in both])
    formula = sum(conductivity(cell_a, both, anchors))[0]
    assert np.isclose(solved, formula, rtol=1e-8)

# A fixed offset per species is cell independent too, but gives another value
offset = np.array([[0, 0, 0], [0.1 * a, 0, 0]])
off_a = conductivity(cell_a, mesh, sites_a + offset)[1]
off_b = conductivity(cell_b, mesh, sites_b + offset)[1]
assert np.allclose(off_a, off_b, rtol=1e-7)
assert off_a[0] - coh[0] > 1e-4 * coh[0]

# Error for small linewidths
small = {}
for scale in (0.1, 0.05):
    good = conductivity(cell_a, mesh, sites_a, scale)[1][0]
    bad = conductivity(cell_a, mesh, 0 * sites_a, scale)[1][0]
    small[scale] = (good, bad - good)
assert abs(small[0.05][1] / small[0.1][1] - 0.5) < 0.02
assert small[0.1][1] / small[0.1][0] > 0.2 * excess_a[0] / coh[0]

# One wavevector along x: longitudinal modes as a two-by-two problem
qx = np.pi / (2 * a)
c, s = np.cos(qx * a / 2), np.sin(qx * a / 2)
k1, k2 = spring1 * to_internal, spring2 * to_internal
root_mass = np.sqrt(masses.prod())
onsite = (2*k1 + 4*k2*(1 - c)) / masses
small_D = np.diag(onsite) - 2*k1*c/root_mass * np.array([[0, 1], [1, 0]])
small_dD = np.diag(2*k2*a*s / masses)
small_dD = small_dD + k1*a*s/root_mass * np.array([[0, 1], [1, 0]])
squares, e = np.linalg.eigh(small_D)
w_pair = np.sqrt(squares)
v_true = abs(e[:, 0] @ small_dD @ e[:, 1]) / w_pair.sum()
overlap = abs(e[1, 0] * e[1, 1]) * a / 2
v_added = (w_pair[1] - w_pair[0]) * overlap
q_line = np.array([[qx, 0, 0]])
for anchors, expected in ((sites_a, v_true),
                          (0 * sites_a, np.hypot(v_true, v_added))):
    w_all, E_all, v_all, _ = modes(cell_a, q_line, anchors)
    along = (np.abs(E_all[0][[0, 3]])**2).sum(axis=0)
    pick = np.flatnonzero(along > 0.99)
    assert len(pick) == 2
    assert np.allclose(w_all[0, pick], w_pair, rtol=1e-8)
    assert np.isclose(abs(v_all[0, 0, pick[0], pick[1]]), expected, rtol=1e-8)

# Optical frequency at q = 0 and sizes of neglected effects
reduced = masses.prod() / masses.sum()
w_optical = np.sqrt(2 * k1 / reduced)
w_centre = modes(cell_a, np.zeros((1, 3)), sites_a)[0][0]
assert np.isclose(w_centre.max(), w_optical, rtol=1e-8)
born_charge, eps_electronic = 6.0, 33.0     # rough inputs
polar = (born_charge * const.e)**2 / (
    const.epsilon_0 * eps_electronic * cell_a["volume"] * 1e-27
    * reduced * const.atomic_mass) * 1e-24
w_polar = np.sqrt(w_optical**2 + polar)
k1_stiff = reduced * w_polar**2 / 2 / to_internal
stiff = build(fcc, sites_a, pair, k1_stiff)
coh_stiff = conductivity(stiff, mesh, sites_a)[1][0]
pop_wide, coh_wide = conductivity(cell_a, mesh, sites_a, 2.0)
electric = 1e5                               # S/m, rough input
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
electronic = lorenz * electric * temperature
pop_fine, coh_fine = conductivity(cell_a, unfold(cubic_mesh(16)), sites_a)
assert abs(coh_fine[0] / coh[0] - 1) < 0.08   # finite q mesh
assert abs(pop_fine[0] / pop[0] - 1) < 0.10   # finite q mesh
w_mesh = modes(cell_a, mesh, sites_a)[0]
damping = (linewidth(w_mesh) / w_mesh).max()
assert damping < 1


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def triple(label, values):
    print(label + ": " + " ".join(f"{x:.4f}" for x in values) + " W/(m K)")


show("lattice constant", a, "nm")
print(f"masses: {masses[0]:.0f} and {masses[1]:.0f} u")
print(f"springs, 1st and 2nd neighbour: {spring1:g} and {spring2:g} N/m")
show("temperature", temperature, "K")
show("grain size", grain, "nm")
show("speed used for grain scattering", grain_speed, "nm/ps")
show("grain scattering rate", rate_boundary, "1/ps")
show("other linewidth at reference frequency", rate_ref, "1/ps")
show("reference frequency", freq_ref, "THz")
show("optical frequency at q=0", w_optical / (2*np.pi), "THz")
show("highest frequency on mesh", w_mesh.max() / (2*np.pi), "THz")
print("-- longitudinal pair at q = pi/(2a) along x --")
show("wavevector", qx, "1/nm")
show("lower angular frequency", w_pair[0], "rad/ps")
show("upper angular frequency", w_pair[1], "rad/ps")
show("position matrix element, cell A", overlap, "nm")
show("interband velocity, positions", v_true, "nm/ps")
show("spurious velocity, cell A", v_added, "nm/ps")
show("interband speed, cell-only A", np.hypot(v_true, v_added), "nm/ps")
show("interband speed, cell-only B", np.hypot(v_true, 2*v_added), "nm/ps")
print("-- conductivity, components xx yy zz --")
print(f"wavevectors, two-atom cell: {len(mesh)}")
triple("populations, every cell and convention", pop)
for name in "ABC":
    triple(f"coherences, positions, cell {name}", results[name][0][1])
for name in "ABC":
    triple(f"coherences, cell-only, cell {name}", results[name][1][1])
show("cell-only error A, xx", 100 * excess_a[0] / coh[0], "%")
show("cell-only error B, xx", 100 * excess_b[0] / coh[0], "%")
show("cell-only error C, xx", 100 * excess_c[0] / coh[0], "%")
triple("coherences, species offset 0.1a", off_a)
print("-- linewidths reduced, cell A, xx, coarse mesh --")
for scale, (good, error) in small.items():
    show(f"coherence, linewidth x {scale}", good, "W/(m K)")
    show(f"cell-only error, linewidth x {scale}", error, "W/(m K)")
print("-- checks and neglected effects --")
show("64-atom sample, total xx", direct[0], "W/(m K)", 6)
show("same by Bloch sum, positions", bloch[0], "W/(m K)", 6)
show("same by Bloch sum, cell-only A", bloch_cell[0], "W/(m K)", 6)
show("fine mesh populations", pop_fine[0], "W/(m K)")
show("fine mesh coherences", coh_fine[0], "W/(m K)")
show("largest linewidth/frequency on coarse mesh", damping, "")
show("populations, linewidth x 2", pop_wide[0], "W/(m K)")
show("coherences, linewidth x 2", coh_wide[0], "W/(m K)")
print(f"rough Born charge, eps: {born_charge:g} e, {eps_electronic:g}")
show("optical frequency with polar field", w_polar / (2*np.pi), "THz")
show("coherences, springs stiffened to it, coarse mesh", coh_stiff, "W/(m K)")
show("rough electrical conductivity", electric, "S/m")
show("electronic heat conductivity, degenerate limit", electronic, "W/(m K)")
print("all tests passed")
```

It prints:

```
lattice constant: 0.65 nm
masses: 207 and 128 u
springs, 1st and 2nd neighbour: 15 and 4 N/m
temperature: 300 K
grain size: 20 nm
speed used for grain scattering: 2 nm/ps
grain scattering rate: 0.1 1/ps
other linewidth at reference frequency: 1.5 1/ps
reference frequency: 2 THz
optical frequency at q=0: 2.405 THz
highest frequency on mesh: 3.009 THz
-- longitudinal pair at q = pi/(2a) along x --
wavevector: 2.417 1/nm
lower angular frequency: 6.901 rad/ps
upper angular frequency: 14.71 rad/ps
position matrix element, cell A: 0.151 nm
interband velocity, positions: 0.5772 nm/ps
spurious velocity, cell A: 1.18 nm/ps
interband speed, cell-only A: 1.314 nm/ps
interband speed, cell-only B: 2.43 nm/ps
-- conductivity, components xx yy zz --
wavevectors, two-atom cell: 4000
populations, every cell and convention: 0.3556 0.3556 0.3556 W/(m K)
coherences, positions, cell A: 0.0601 0.0601 0.0601 W/(m K)
coherences, positions, cell B: 0.0601 0.0601 0.0601 W/(m K)
coherences, positions, cell C: 0.0601 0.0601 0.0601 W/(m K)
coherences, cell-only, cell A: 0.0993 0.0601 0.0601 W/(m K)
coherences, cell-only, cell B: 0.2169 0.0993 0.0601 W/(m K)
coherences, cell-only, cell C: 0.0866 0.0866 0.0866 W/(m K)
cell-only error A, xx: 65.25 %
cell-only error B, xx: 261 %
cell-only error C, xx: 44.2 %
coherences, species offset 0.1a: 0.0616 0.0601 0.0601 W/(m K)
-- linewidths reduced, cell A, xx, coarse mesh --
coherence, linewidth x 0.1: 0.02318 W/(m K)
cell-only error, linewidth x 0.1: 0.00432 W/(m K)
coherence, linewidth x 0.05: 0.01584 W/(m K)
cell-only error, linewidth x 0.05: 0.002163 W/(m K)
-- checks and neglected effects --
64-atom sample, total xx: 0.182089 W/(m K)
same by Bloch sum, positions: 0.182089 W/(m K)
same by Bloch sum, cell-only A: 0.20867 W/(m K)
fine mesh populations: 0.3564 W/(m K)
fine mesh coherences: 0.059 W/(m K)
largest linewidth/frequency on coarse mesh: 0.1849
populations, linewidth x 2: 0.1778 W/(m K)
coherences, linewidth x 2: 0.05952 W/(m K)
rough Born charge, eps: 6 e, 33
optical frequency with polar field: 3.83 THz
coherences, springs stiffened to it, coarse mesh: 0.1286 W/(m K)
rough electrical conductivity: 1e+05 S/m
electronic heat conductivity, degenerate limit: 0.7329 W/(m K)
all tests passed
```
